# Steeper Tafel slopes and uncompensated solution resistance: a numerical check

```python
# Result under test: a series resistance r adds ln(10)*r*j to the measured
# Tafel slope dV/dlog10(j), whatever the electrode kinetics are.
# V: measured cathodic overpotential (V); eta: overpotential at the surface (V)
# j: cathodic current density (A/cm2); r: area-specific resistance (ohm cm2)
# b: kinetic Tafel slope (V/decade); alpha: cathodic transfer coefficient
# Currents are found by solving V = eta + r*j(eta), then differentiated.
import math
import cmath
import numpy as np
from scipy.constants import R, physical_constants
from scipy.interpolate import CubicSpline
from scipy.optimize import brentq

F = physical_constants["Faraday constant"][0]
LN10 = math.log(10.0)

# Rough typical parameters for nickel plating
temperature = 328.15       # K
alpha = 0.5
j0 = 1.0e-6                # A/cm2
conductivity = 0.08        # S/cm
gap = 0.20                 # cm
capacitance = 20e-6        # F/cm2
diffusivity = 1.0e-5       # cm2/s
concentration = 1.0e-3     # mol/cm3
layer = 0.005              # cm
j_low, j_mid, j_high = 0.5e-3, 5e-3, 50e-3

f = F / (R * temperature)
b = LN10 / (alpha * f)
r = gap / conductivity
j_limit = 2 * F * diffusivity * concentration / layer


def butler_volmer(eta):
    # two-electron reaction, first electron transfer rate-determining
    return j0 * (math.exp(alpha * f * eta)
                 - math.exp(-(2 - alpha) * f * eta))


def depleted(eta):
    # surface concentration falls linearly with current
    forward = j0 * math.exp(alpha * f * eta)
    return forward / (1 + forward / j_limit)


eta_cross, j_cross = 0.40, 10e-3


def two_step(eta):
    # steady balance of a dilute intermediate between two electron transfers
    x = f * (eta - eta_cross)
    k1, k_back, k2 = math.exp(x / 2), math.exp(-x / 2), math.exp(x / 2)
    intermediate = k1 / (k_back + k2)
    return j_cross * k2 * intermediate


def surface_eta(kinetics, current):
    return brentq(lambda e: math.log(kinetics(e) / current),
                  0.01, 2.0, xtol=1e-15, rtol=1e-14)


def solved_current(kinetics, resistance, voltage):
    eta = brentq(lambda e: e + resistance * kinetics(e) - voltage,
                 0.0, voltage, xtol=1e-15, rtol=1e-14)
    return kinetics(eta)


def measured_slope(kinetics, resistance, current, h=1e-4):
    centre = surface_eta(kinetics, current) + resistance * current
    upper = solved_current(kinetics, resistance, centre + h)
    lower = solved_current(kinetics, resistance, centre - h)
    return 2 * h / math.log10(upper / lower)


def close(x, y, tolerance):
    return abs(x - y) <= tolerance * abs(y)


# Local slopes, their linear law, and the current that doubles the slope
currents = np.array([0.5, 5, 10, 20, 35, 50]) * 1e-3
slopes = np.array([measured_slope(butler_volmer, r, j) for j in currents])
for j, slope in zip(currents, slopes):
    assert close(slope, b + LN10 * r * j, 1e-5)
gradient, intercept = np.polyfit(currents, slopes, 1)
assert close(intercept, b, 1e-4) and close(gradient / LN10, r, 1e-4)
j_double = brentq(lambda j: measured_slope(butler_volmer, r, j) - 2 * b,
                  1e-3, 5e-2, xtol=1e-10)
assert close(j_double, 1 / (alpha * f * r), 1e-4)
slope_half_gap = measured_slope(butler_volmer, r / 2, j_high)
assert close(slope_half_gap - b, (slopes[-1] - b) / 2, 1e-4)

# Potential-driven polarization curve and straight lines through two decades
voltages = np.linspace(0.30, 0.80, 501)
curve = np.array([solved_current(butler_volmer, r, v) for v in voltages])
voltage_of_log = CubicSpline(np.log10(curve), voltages)


def decade_fit(first, last, correction):
    logs = np.linspace(math.log10(first), math.log10(last), 11)
    values = voltage_of_log(logs) - correction * 10**logs
    line = np.polyfit(logs, values, 1)
    residual = values - np.polyval(line, logs)
    r_squared = 1 - np.sum(residual**2) / np.sum((values - values.mean())**2)
    return line[0], r_squared, np.max(np.abs(residual))


chords = []
for first, last in ((j_low, j_mid), (j_mid, j_high)):
    span = math.log10(last / first)
    chord = float(voltage_of_log(math.log10(last))
                  - voltage_of_log(math.log10(first))) / span
    assert close(chord, b + r * (last - first) / span, 1e-5)
    chords.append(chord)
fit_low = decade_fit(j_low, j_mid, 0.0)
fit_high = decade_fit(j_mid, j_high, 0.0)
fit_corrected = decade_fit(j_mid, j_high, r)
assert close(fit_corrected[0], b, 1e-5)
fit_under = decade_fit(j_mid, j_high, 0.9 * r)
left_over = slopes[-1] - LN10 * 0.9 * r * j_high - b
assert close(left_over, LN10 * 0.1 * r * j_high, 1e-3)


# Impedance from time integration of the nonlinear charging equation
def simulated_impedance(frequency, current, amplitude=5e-4):
    eta = surface_eta(butler_volmer, current)
    steady = eta + r * current
    period = 1 / frequency
    steps = max(64, math.ceil(period / 4e-6))
    dt = period / steps
    settling = max(1, math.ceil(3e-4 * frequency))
    omega = 2 * math.pi * frequency

    def rate(t, e):
        v = steady + amplitude * math.sin(omega * t)
        return ((v - e) / r - butler_volmer(e)) / capacitance

    v_sum = i_sum = 0j
    for n in range((settling + 1) * steps):
        t = n * dt
        if n >= settling * steps:
            dv = amplitude * math.sin(omega * t)
            phase = cmath.exp(-1j * omega * t)
            v_sum += dv * phase
            i_sum += ((steady + dv - eta) / r - current) * phase
        a1 = rate(t, eta)
        a2 = rate(t + dt / 2, eta + dt * a1 / 2)
        a3 = rate(t + dt / 2, eta + dt * a2 / 2)
        a4 = rate(t + dt, eta + dt * a3)
        eta += dt * (a1 + 2 * a2 + 2 * a3 + a4) / 6
    return v_sum / i_sum


r_ct = b / (LN10 * j_high)
frequencies = (10.0, 7000.0, 1.0e6)
impedances = [simulated_impedance(q, j_high) for q in frequencies]
for q, z in zip(frequencies, impedances):
    formula = r + r_ct / (1 + 2j * math.pi * q * r_ct * capacitance)
    assert abs(z - formula) < 2e-3 * abs(formula)
r_found = impedances[2].real
r_ct_found = impedances[0].real - r_found
b_found = LN10 * j_high * r_ct_found
assert close(r_found, r, 2e-3) and close(b_found, b, 5e-3)

# A genuine change of rate-determining step survives the correction
two_step_rows = []
for j in (j_low, j_mid, j_high):
    raw = measured_slope(two_step, r, j)
    corrected = raw - LN10 * r * j
    x = f * (surface_eta(two_step, j) - eta_cross)
    intrinsic = LN10 / (f * (0.5 + 1 / (1 + math.exp(x))))
    assert close(corrected, intrinsic, 1e-4)
    two_step_rows.append((j, raw, corrected))
b_second = LN10 / (1.5 * f)
far_low = measured_slope(two_step, 0.0, 1e-6)
far_high = measured_slope(two_step, 0.0, 1.0)
assert close(far_low, b_second, 0.01) and close(far_high, b, 0.01)

# Depletion as a rival cause of a steeper slope
ohmic_term = LN10 * r * j_high
slope_depleted = measured_slope(depleted, 0.0, j_high)
assert close(slope_depleted, b / (1 - j_high / j_limit), 1e-4)
slope_both = measured_slope(depleted, r, j_high)
assert close(slope_both, slope_depleted + ohmic_term, 1e-4)
mimic = b / (LN10 * j_limit)
small = 1e-3
mimic_numeric = (measured_slope(depleted, 0.0, small) - b) / (LN10 * small)
assert close(mimic_numeric, mimic, 0.01)

# Hydrogen side current: 5 percent of the total at the highest current
hydrogen_share = 0.05
hydrogen_shifts = []
for b_h in (b / 2, 2 * b):
    eta_ref = b * math.log10((1 - hydrogen_share) * j_high / j0)

    def with_hydrogen(eta, b_h=b_h, eta_ref=eta_ref):
        side = hydrogen_share * j_high * 10**((eta - eta_ref) / b_h)
        return butler_volmer(eta) + side

    slope = measured_slope(with_hydrogen, 0.0, j_high)
    mixed = 1 / ((1 - hydrogen_share) / b + hydrogen_share / b_h)
    assert close(slope, mixed, 1e-4)
    hydrogen_shifts.append(slope - b)

# Heating, rough upper estimate: all power is released at the electrode surface
# and conducted across the gap, and the whole gap is given the surface temperature
thermal_conductivity = 6e-3      # W/(cm K), rough
activation = 50e3                # J/mol, rough
conductivity_rise = 0.02         # per K, rough


def heated(current):
    voltage = 0.6
    for _ in range(80):
        warm = temperature + current * voltage * gap / thermal_conductivity
        exchange = j0 * math.exp(-activation / R
                                 * (1 / warm - 1 / temperature))
        factor = 1 + conductivity_rise * (warm - temperature)
        voltage = (R * warm / (alpha * F) * math.log(current / exchange)
                   + current * r / factor)
    return voltage, warm - temperature


step = 1e-3
heated_slope = (heated(j_high * 10**step)[0]
                - heated(j_high * 10**-step)[0]) / (2 * step)
heat_shift = heated_slope - slopes[-1]
for shift in [slope_depleted - b, heat_shift] + hydrogen_shifts:
    assert abs(shift) < 0.2 * ohmic_term
eta_low = surface_eta(butler_volmer, j_low)
eta_high = surface_eta(butler_volmer, j_high)
back_ratio = math.exp(-2 * f * eta_low)
assert back_ratio < 1e-6
wagner = conductivity * r_ct / 1.0

mV = 1e3
print(f"Temperature: {temperature:.2f} K; transfer coefficient: {alpha}")
print(f"Exchange current density: {j0*1e3:.4f} mA/cm2")
print(f"Conductivity: {conductivity:.2f} S/cm; gap: {gap*10:.1f} mm")
print(f"Area-specific resistance r: {r:.3f} ohm cm2")
print(f"RT/(alpha F): {mV/(alpha*f):.2f} mV")
print(f"Kinetic Tafel slope b: {b*mV:.2f} mV/decade")
print("Local slopes from the solved curve:")
for j, slope in zip(currents, slopes):
    print(f"  j={j*1e3:4.1f} mA/cm2: slope {slope*mV:.2f}, "
          f"ohmic part {LN10*r*j*mV:.2f} mV/decade")
print(f"Surface overpotential at 0.5 mA/cm2: {eta_low*mV:.1f} mV")
print(f"Surface overpotential at 50 mA/cm2: {eta_high*mV:.1f} mV")
print(f"Ohmic drop at 50 mA/cm2: {j_high*r*mV:.1f} mV")
print(f"Line of slope against j: intercept {intercept*mV:.2f} mV/decade")
print(f"  resistance from its gradient: {gradient/LN10:.4f} ohm cm2")
print(f"Current that doubles the slope: {j_double*1e3:.2f} mA/cm2")
print(f"Slope at 50 mA/cm2, gap halved: {slope_half_gap*mV:.2f} mV/decade")
for name, fit, chord in (("0.5-5", fit_low, chords[0]),
                         ("5-50", fit_high, chords[1])):
    print(f"Decade {name} mA/cm2: end-to-end slope {chord*mV:.2f} mV/decade")
    print(f"  fitted slope {fit[0]*mV:.2f} mV/decade, R^2 {fit[1]:.4f}, "
          f"largest residual {fit[2]*mV:.2f} mV")
    print(f"  apparent transfer coefficient {LN10/(f*fit[0]):.3f}")
print(f"Decade 5-50, corrected fit: {fit_corrected[0]*mV:.2f} mV/decade")
print(f"Decade 5-50, r taken 10% low: {fit_under[0]*mV:.2f} mV/decade")
print(f"Local slope error at 50 mA/cm2, same r: {left_over*mV:.2f} mV/decade")
print(f"Double-layer capacitance: {capacitance*1e6:.0f} uF/cm2")
print("Simulated impedance at 50 mA/cm2:")
for q, z in zip(frequencies, impedances):
    print(f"  {q:.0f} Hz: real {z.real:.4f}, imag {z.imag:.4f} ohm cm2")
print(f"Charge-transfer resistance from it: {r_ct_found:.4f} ohm cm2")
print(f"Tafel slope from impedance: {b_found*mV:.2f} mV/decade")
print(f"Two-step model limits: {b_second*mV:.2f} and {b*mV:.2f} mV/decade")
for j, raw, corrected in two_step_rows:
    print(f"  j={j*1e3:4.1f} mA/cm2: measured {raw*mV:.2f}, "
          f"corrected {corrected*mV:.2f} mV/decade")
print(f"Diffusivity {diffusivity:.1e} cm2/s; Ni {concentration*1e3:.1f} mol/L; "
      f"layer {layer*1e4:.0f} um")
print(f"Limiting current density: {j_limit*1e3:.1f} mA/cm2")
print(f"Depletion adds at 50 mA/cm2: {(slope_depleted-b)*mV:.2f} mV/decade")
print(f"Resistance mimicked by depletion: {mimic:.4f} ohm cm2")
print(f"Hydrogen share {hydrogen_share*100:.0f}%, slope b/2 or 2b: shifts "
      f"{hydrogen_shifts[0]*mV:.2f}, {hydrogen_shifts[1]*mV:.2f} mV/decade")
print(f"Heating inputs: {thermal_conductivity*100:.1f} W/(m K), "
      f"{activation/1e3:.0f} kJ/mol, {conductivity_rise*100:.0f} %/K")
print(f"Heating at 50 mA/cm2: {heated(j_high)[1]:.2f} K, "
      f"slope shift {heat_shift*mV:.2f} mV/decade")
print(f"Back/forward current ratio at 0.5 mA/cm2: {back_ratio:.1e}")
print(f"Wagner number at 50 mA/cm2, length 1 cm: {wagner:.3f}")
print("success")
```

Printed output:

```
Temperature: 328.15 K; transfer coefficient: 0.5
Exchange current density: 0.0010 mA/cm2
Conductivity: 0.08 S/cm; gap: 2.0 mm
Area-specific resistance r: 2.500 ohm cm2
RT/(alpha F): 56.56 mV
Kinetic Tafel slope b: 130.22 mV/decade
Local slopes from the solved curve:
  j= 0.5 mA/cm2: slope 133.10, ohmic part 2.88 mV/decade
  j= 5.0 mA/cm2: slope 159.01, ohmic part 28.78 mV/decade
  j=10.0 mA/cm2: slope 187.79, ohmic part 57.56 mV/decade
  j=20.0 mA/cm2: slope 245.35, ohmic part 115.13 mV/decade
  j=35.0 mA/cm2: slope 331.70, ohmic part 201.48 mV/decade
  j=50.0 mA/cm2: slope 418.05, ohmic part 287.82 mV/decade
Surface overpotential at 0.5 mA/cm2: 351.5 mV
Surface overpotential at 50 mA/cm2: 611.9 mV
Ohmic drop at 50 mA/cm2: 125.0 mV
Line of slope against j: intercept 130.22 mV/decade
  resistance from its gradient: 2.5000 ohm cm2
Current that doubles the slope: 22.62 mA/cm2
Slope at 50 mA/cm2, gap halved: 274.14 mV/decade
Decade 0.5-5 mA/cm2: end-to-end slope 141.47 mV/decade
  fitted slope 140.84 mV/decade, R^2 0.9994, largest residual 2.11 mV
  apparent transfer coefficient 0.462
Decade 5-50 mA/cm2: end-to-end slope 242.72 mV/decade
  fitted slope 236.38 mV/decade, R^2 0.9805, largest residual 21.06 mV
  apparent transfer coefficient 0.275
Decade 5-50, corrected fit: 130.22 mV/decade
Decade 5-50, r taken 10% low: 140.84 mV/decade
Local slope error at 50 mA/cm2, same r: 28.78 mV/decade
Double-layer capacitance: 20 uF/cm2
Simulated impedance at 50 mA/cm2:
  10 Hz: real 3.6311, imag -0.0016 ohm cm2
  7000 Hz: real 3.0684, imag -0.5655 ohm cm2
  1000000 Hz: real 2.5001, imag -0.0080 ohm cm2
Charge-transfer resistance from it: 1.1311 ohm cm2
Tafel slope from impedance: 130.22 mV/decade
Two-step model limits: 43.41 and 130.22 mV/decade
  j= 0.5 mA/cm2: measured 50.39, corrected 47.51 mV/decade
  j= 5.0 mA/cm2: measured 93.89, corrected 65.11 mV/decade
  j=50.0 mA/cm2: measured 409.33, corrected 121.51 mV/decade
Diffusivity 1.0e-05 cm2/s; Ni 1.0 mol/L; layer 50 um
Limiting current density: 385.9 mA/cm2
Depletion adds at 50 mA/cm2: 19.38 mV/decade
Resistance mimicked by depletion: 0.1465 ohm cm2
Hydrogen share 5%, slope b/2 or 2b: shifts -6.20, 3.34 mV/decade
Heating inputs: 0.6 W/(m K), 50 kJ/mol, 2 %/K
Heating at 50 mA/cm2: 1.22 K, slope shift -19.15 mV/decade
Back/forward current ratio at 0.5 mA/cm2: 1.6e-11
Wagner number at 50 mA/cm2, length 1 cm: 0.090
success
```
